# Why a Scissors Shift Requires Rescaled Velocities in Phase-Change Crystals: a program that tests the result

```python
# RESULT UNDER TEST
# A scissors shift H' = H + delta*Q (Q = projector on field-free conduction states)
# leaves interband position elements x_cv fixed, so velocities must be rescaled:
#     v'_cv = v_cv * (E_cv + delta) / E_cv.
# Old velocities with new energies lose a factor (E_cv/(E_cv+delta))^2 per transition.
# Model: parallel chains, potential 2*V1*cos(2 pi x/a), two electrons per cell.
# Symbols: a period, area cross-section per chain, w = hbar*velocity = dH/dk,
# E transition energy, x position element, W photon energy. Working units: eV, nm.
import numpy as np
from scipy.constants import hbar, m_e, e, epsilon_0, h as planck, c as light
from scipy.constants import physical_constants

kin = hbar**2 / (2 * m_e) / e * 1e18        # hbar^2/(2m), eV nm^2
coul = e / epsilon_0 * 1e9                  # e^2/epsilon_0, eV nm
a, area, V1, delta = 0.6, 0.20, 0.45, 0.30
wavelength = 1550.0
W = planck * light / (wavelength * 1e-9) / e
G0 = 2 * np.pi / a
G = G0 * np.arange(-8, 9)
nG = len(G)
pref = 2 * coul / (area * a)                # spin factor 2 included
step = 3e-4 * G0


def solve(k):
    H = np.zeros((len(k), nG, nG))
    i = np.arange(nG)
    H[:, i, i] = kin * (k[:, None] + G)**2
    H[:, i[:-1], i[1:]] = V1
    H[:, i[1:], i[:-1]] = V1
    return np.linalg.eigh(H)


nk = 400
k = ((np.arange(nk) + 0.5) / nk - 0.5) * G0
bands, U = solve(k)
Uc, Uv = U[:, :, 1:], U[:, :, 0]
E = bands[:, 1:] - bands[:, :1]
w = np.einsum('kgc,kg,kg->kc', Uc, 2 * kin * (k[:, None] + G), Uv)
x = w / E                                   # modulus and sign of i*x_cv
Es = E + delta
x_naive = w / Es                            # position implied by old velocity
edge = solve(np.array([G0 / 2 - step, G0 / 2, G0 / 2 + step]))[0]
gaps = edge[:, 1] - edge[:, 0]
gap = gaps[1]
cond_min = edge[1, 1]


def mean(t):
    return t.sum(axis=1).mean()


def eps_sum(pos, energy, photon):
    return 1 + pref * mean(2 * pos**2 * energy / (energy**2 - photon**2))


# --- Finite chain: explicit static field, no use of the response formula
# The 0.05 nm grid puts these polarizabilities about 1% below their converged values.
cells, dx = 6, 0.05
npts = int(round(cells * a / dx)) - 1
xg = dx * np.arange(1, npts + 1)
Hbox = np.diag(2 * kin / dx**2 + 2 * V1 * np.cos(G0 * xg))
Hbox -= kin / dx**2 * (np.eye(npts, k=1) + np.eye(npts, k=-1))
eb, ub = np.linalg.eigh(Hbox)
Hbox_s = Hbox + delta * ub[:, cells:] @ ub[:, cells:].T
X = np.diag(xg - xg.mean())


def box_energy(field):
    return 2 * np.linalg.eigvalsh(Hbox_s + field * X)[:cells].sum()


F = 1e-3
alpha_field = -(box_energy(F) + box_energy(-F) - 2 * box_energy(0.0)) / F**2
xb = ub[:, cells:].T @ X @ ub[:, :cells]
Eb = eb[cells:, None] - eb[None, :cells]
alpha_fixed = 4 * np.sum(xb**2 / (Eb + delta))
alpha_naive = 4 * np.sum(xb**2 * Eb**2 / (Eb + delta)**3)
assert abs(alpha_field / alpha_fixed - 1) < 1e-3
assert alpha_naive < 0.95 * alpha_field


# --- Crystal: velocity as k-derivative of the corrected Hamiltonian
def corrected_H(kk, stretch=0.0):
    en, vec = solve(kk)
    shift = delta + stretch * (en - cond_min)
    shift[:, 0] = 0.0
    return (vec * (en + shift)[:, None, :]) @ vec.transpose(0, 2, 1)


stretch = 0.10
E_stretch = Es + stretch * (bands[:, 1:] - cond_min)
for s, Enew in ((stretch, E_stretch), (0.0, Es)):
    Hp, Hm = corrected_H(k + step, s), corrected_H(k - step, s)
    w_new = np.einsum('kgc,kgj,kj->kc', Uc, (Hp - Hm) / (2 * step), Uv)
    assert np.max(np.abs(w_new - w * Enew / E)) < 1e-4 * np.max(np.abs(w_new))
# The last pass was the uniform shift; Hp, Hm, w_new belong to it.
d2H = (Hp + Hm - 2 * corrected_H(k)) / step**2
dia = np.einsum('kg,kgj,kj->k', Uv, d2H, Uv).mean()

# --- Permittivities and gauge agreement
eps0 = [eps_sum(x, E, p) for p in (0.0, W)]
epsF = [eps_sum(x, Es, p) for p in (0.0, W)]
epsN = [eps_sum(x_naive, Es, p) for p in (0.0, W)]
para = mean(2 * w_new**2 * Es / (Es**2 - W**2))
eps_velocity = 1 - pref / W**2 * (dia - para)
assert abs(eps_velocity / epsF[1] - 1) < 2e-3
half = 1 + pref * mean((2 * x**2 * Es / (Es**2 - W**2))[::2])
assert abs(half / epsF[1] - 1) < 1e-6

# --- Sum rules
f0 = mean(E * x**2) / kin
fF = mean(Es * x**2) / kin
fN = mean(Es * x_naive**2) / kin
assert abs(f0 - 1) < 1e-5
assert abs(dia / (2 * kin) - fF) < 1e-3
false_weight = 2 * kin - mean(2 * w**2 / Es)
false_plasma = np.sqrt(pref * false_weight)
eps_bad_gauge = 1 - pref / W**2 * (2 * kin - mean(2 * w**2 * Es / (Es**2 - W**2)))
assert abs(eps_bad_gauge - (epsN[1] - false_plasma**2 / W**2)) < 1e-8
assert abs(false_weight / (2 * kin) - (1 - fN)) < 1e-8

# Position fluctuation from overlaps of neighbouring valence states
Uq_all = solve(k + step)
ov = np.einsum('kg,kg->k', Uq_all[1][:, :, 0], Uv)
metric = np.mean((1 - ov**2) / step**2)
area_metric = np.pi * pref * metric
eta, dW = 0.03, 0.01
photon = np.arange(0, 40, dW)
spec = np.array([eps_sum(x, Es, p + 1j * eta).imag for p in photon])
area_spec = np.sum((spec[1:] + spec[:-1]) / 2) * dW
# Broadening of 0.03 eV moves about 2*eta/(pi*E), one or two percent, of the area.
assert abs(area_spec / area_metric - 1) < 0.03
area_naive = np.pi * pref * mean(x_naive**2)
assert abs(mean(x**2) / metric - 1) < 1e-3
assert area_naive < 0.9 * area_metric


# --- Local fields, and small-q density response that contains no velocity
def overlap(C, V, m):
    if m > 0:
        return np.einsum('kgc,kg->kc', C[:, m:], V[:, :-m])
    if m < 0:
        return np.einsum('kgc,kg->kc', C[:, :m], V[:, -m:])
    return np.einsum('kgc,kg->kc', C, V)


orders = [m for m in range(-4, 5) if m != 0]


def eps_matrix(head, C, energy, q, photon_energy):
    M = [head] + [overlap(C, Uv, m) / abs(q + m * G0) for m in orders]
    M = np.array(M)
    wt = 2 * energy / (energy**2 - photon_energy**2)
    return np.eye(len(M)) + pref * np.einsum('akc,kc,bkc->ab', M, wt, M) / nk


def macro(mat):
    return 1 / np.linalg.inv(mat)[0, 0]


lfF = macro(eps_matrix(x, Uc, Es, 0.0, W))
lfN = macro(eps_matrix(x_naive, Uc, Es, 0.0, W))
Cq = Uq_all[1][:, :, 1:]
Eq = Uq_all[0][:, 1:] - bands[:, :1] + delta
mat_q = eps_matrix(overlap(Cq, Uv, 0) / step, Cq, Eq, step, W)
assert abs(mat_q[0, 0] / epsF[1] - 1) < 2e-3
assert abs(macro(mat_q) / lfF - 1) < 2e-3

# --- Sizes of other neglected effects
# The exciton estimate takes mass and screening as isotropic. A pair confined to one
# chain binds far more strongly: by about 0.1 eV with the same screening, and by more
# if local fields reduce that screening. Attraction along the chain also depends on the
# permittivity across the chains, which this model does not supply, so 0.1 eV is no
# upper limit.
mu = 2 * kin / ((gaps[0] + gaps[2] - 2 * gap) / step**2)
ryd = physical_constants['Rydberg constant times hc in eV'][0]
binding = ryd * mu / epsF[0]**2
carriers = 1e18                              # cm^-3, assumed
d_eps_free = -coul * carriers * 1e-21 * 2 * kin / mu / W**2
heating, slope = 100.0, -0.5e-3              # K and eV/K, assumed
n0, nF, nN = (np.sqrt(v[1]) for v in (eps0, epsF, epsN))
n_stretch = np.sqrt(eps_sum(x, E_stretch, W))
n_hot = np.sqrt(eps_sum(x, Es + slope * heating, W))
confinement, length = 0.10, 10.0             # d(n_eff)/dn and micrometres
phase = 2 * np.pi * confinement * (nF - nN) * length / (wavelength * 1e-3)


def show(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("period a", a, "nm")
show("area per chain", area, "nm^2")
show("potential coefficient V1", V1, "eV")
show("scissors shift", delta, "eV")
show("wavelength", wavelength, "nm")
show("photon energy", W, "eV")
show("gap before shift", gap, "eV")
show("gap after shift", gap + delta, "eV")
show("edge velocity rescaling factor", (gap + delta) / gap)
show("edge strength kept by old velocity", (gap / (gap + delta))**2)
show("finite chain polarizability/e^2, explicit field", alpha_field, "nm^2/eV", 5)
show("finite chain, fixed position formula", alpha_fixed, "nm^2/eV", 5)
show("finite chain, old velocity formula", alpha_naive, "nm^2/eV", 5)
show("static permittivity before shift", eps0[0])
show("static permittivity, fixed position", epsF[0])
show("static permittivity, old velocity", epsN[0])
show("genuine loss of static susceptibility",
     100 * (1 - (epsF[0] - 1) / (eps0[0] - 1)), "%", 3)
show("further spurious loss, relative to fixed position",
     100 * (1 - (epsN[0] - 1) / (epsF[0] - 1)), "%", 3)
show("permittivity at photon energy, fixed position", epsF[1], digits=5)
show("same from corrected velocity gauge", eps_velocity, digits=5)
show("same from small-q density response", mat_q[0, 0], digits=5)
show("permittivity at photon energy, old velocity", epsN[1])
show("index at photon energy before shift", n0)
show("index at photon energy, fixed position", nF)
show("index at photon energy, old velocity", nN)
show("mean squared position fluctuation", metric, "nm^2")
show("spectral area from fluctuation", area_metric, "eV")
show("spectral area from broadened spectrum", area_spec, "eV")
show("spectral area, old velocity", area_naive, "eV")
show("f-sum/bare value before shift", f0)
show("f-sum/bare value, fixed position", fF)
show("f-sum/bare value, old velocity", fN)
show("false Drude plasma energy", false_plasma, "eV")
show("permittivity, old velocity with bare diamagnetic term", eps_bad_gauge)
show("waveguide confinement factor", confinement)
show("device length", length, "um")
show("phase error from old velocity, without local fields", phase, "rad", 3)
show("index with local fields, fixed position", np.sqrt(lfF))
show("index with local fields, old velocity", np.sqrt(lfN))
show("non-uniform part of shift per eV of band energy", stretch, "eV/eV")
show("index with non-uniform shift", n_stretch)
show("reduced mass along chain / electron mass", mu, digits=3)
show("exciton binding, isotropic estimate without local fields", 1000 * binding, "meV", 2)
show("assumed density of electron-hole pairs", carriers, "cm^-3", 2)
show("free-carrier change of permittivity, without band filling", d_eps_free, digits=2)
show("assumed heating", heating, "K")
show("assumed gap slope", 1000 * slope, "meV/K", 2)
show("index after heating", n_hot)
print("all good")
```

Printed output:

```
period a: 0.6 nm
area per chain: 0.2 nm^2
potential coefficient V1: 0.45 eV
scissors shift: 0.3 eV
wavelength: 1550 nm
photon energy: 0.7999 eV
gap before shift: 0.8974 eV
gap after shift: 1.197 eV
edge velocity rescaling factor: 1.334
edge strength kept by old velocity: 0.5617
finite chain polarizability/e^2, explicit field: 0.44429 nm^2/eV
finite chain, fixed position formula: 0.44429 nm^2/eV
finite chain, old velocity formula: 0.28073 nm^2/eV
static permittivity before shift: 20.14
static permittivity, fixed position: 15.8
static permittivity, old velocity: 9.883
genuine loss of static susceptibility: 22.7 %
further spurious loss, relative to fixed position: 40 %
permittivity at photon energy, fixed position: 24.842
same from corrected velocity gauge: 24.842
same from small-q density response: 24.842
permittivity at photon energy, old velocity: 15.18
index at photon energy before shift: 7.954
index at photon energy, fixed position: 4.984
index at photon energy, old velocity: 3.896
mean squared position fluctuation: 0.03354 nm^2
spectral area from fluctuation: 31.78 eV
spectral area from broadened spectrum: 31.33 eV
spectral area, old velocity: 19.4 eV
f-sum/bare value before shift: 1
f-sum/bare value, fixed position: 1.264
f-sum/bare value, old velocity: 0.7939
false Drude plasma energy: 2.176 eV
permittivity, old velocity with bare diamagnetic term: 7.776
waveguide confinement factor: 0.1
device length: 10 um
phase error from old velocity, without local fields: 4.41 rad
index with local fields, fixed position: 4.013
index with local fields, old velocity: 3.121
non-uniform part of shift per eV of band energy: 0.1 eV/eV
index with non-uniform shift: 4.962
reduced mass along chain / electron mass: 0.106
exciton binding, isotropic estimate without local fields: 5.8 meV
assumed density of electron-hole pairs: 1e+18 cm^-3
free-carrier change of permittivity, without band filling: -0.02
assumed heating: 100 K
assumed gap slope: -0.5 meV/K
index after heating: 5.215
all good
```
